# The greatest absorption cross-section of an isotropic electric dipole: test program

```python
# Result under test: a scalar electric dipole p = eps0*alpha*E in vacuum absorbs
# from a plane wave at most sigma = 3 lambda^2/(8 pi), reached at
# alpha = 3 pi i/k^3: on resonance, absorptive damping = radiative damping.
# Symbols: k = 2 pi/lambda, time factor exp(-i omega t), alpha is a volume,
# u = detuning, v = absorptive/radiative damping, x = k*a for a sphere of radius a.
# Dimensionless tests use k = c = eps0 = mu0 = 1, so lambda = 2 pi.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, brentq, fsolve
from scipy.special import spherical_jn, spherical_yn

pi = np.pi

# ---------- closed-surface energy flux of plane wave + complete dipole field ----------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(28)
phi_nodes = 2 * pi * np.arange(36) / 36
C, PHI = np.meshgrid(cos_nodes, phi_nodes, indexing="ij")
S = np.sqrt(1 - C**2)
normals = np.stack([S * np.cos(PHI), S * np.sin(PHI), C], axis=-1).reshape(-1, 3)
solid_angle = np.repeat(cos_weights, 36) * 2 * pi / 36
x_hat = np.array([1.0, 0.0, 0.0], dtype=complex)
z_hat = np.array([0.0, 0.0, 1.0])


def dipole_fields(p, n, r):
    n_dot_p = (n @ p)[:, None]
    transverse = p - n * n_dot_p
    near = 3 * n * n_dot_p - p
    wave = np.exp(1j * r) / (4 * pi)
    electric = wave * (transverse / r + near * (1 / r**3 - 1j / r**2))
    magnetic = wave * np.cross(n, p) * (1 / r) * (1 + 1j / r)
    return electric, magnetic


def outward_flux(electric, magnetic, r):
    poynting = 0.5 * np.real(np.cross(electric, np.conj(magnetic)))
    return r**2 * np.sum(solid_angle * np.sum(poynting * normals, axis=1))


def absorbed_section(p, e=x_hat, r=2.0):
    phase = np.exp(1j * r * normals[:, 2])[:, None]
    electric, magnetic = dipole_fields(p, normals, r)
    total_e = electric + phase * e
    total_h = magnetic + phase * np.cross(z_hat, e)
    return -outward_flux(total_e, total_h, r) / 0.5


def scattered_section(p, r=2.0):
    return outward_flux(*dipole_fields(p, normals, r), r) / 0.5


limit = 3 * (2 * pi)**2 / (8 * pi)
circular = np.array([1, 1j, 0]) / np.sqrt(2)
for alpha in (2 + 3j, -4 + 7j, 1 + 12j, 3j * pi):
    formula = alpha.imag - abs(alpha)**2 / (6 * pi)
    assert abs(absorbed_section(alpha * x_hat) - formula) < 1e-8
    assert abs(absorbed_section(alpha * circular, circular) - formula) < 1e-8
    assert abs(scattered_section(alpha * x_hat) - abs(alpha)**2 / (6 * pi)) < 1e-8
    inverse = 6 * pi / alpha
    u, v = inverse.real, -inverse.imag - 1
    assert abs(absorbed_section(alpha * x_hat)
               - 6 * pi * v / (u**2 + (1 + v)**2)) < 1e-8

# blind search for the polarisability that absorbs most
search = minimize(lambda t: -absorbed_section((t[0] + 1j * t[1]) * x_hat),
                  [2.0, 4.0], method="Nelder-Mead",
                  options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 600})
best_alpha = search.x[0] + 1j * search.x[1]
best_section = -search.fun
assert abs(best_section / limit - 1) < 1e-8
assert abs(best_alpha - 3j * pi) < 1e-4
matched_scattering = scattered_section(best_alpha * x_hat)
assert abs(matched_scattering / best_section - 1) < 1e-4

# lossless resonant dipole: no absorption, scattering four times the limit
lossless_absorption = absorbed_section(6j * pi * x_hat)
lossless_scattering = scattered_section(6j * pi * x_hat)
assert abs(lossless_absorption) < 1e-8
assert abs(lossless_scattering / limit - 4) < 1e-8

# dipole polarisable along one axis only, averaged over an oblique orthogonal triad
triad = np.linalg.qr(np.array([[1., 2., 0.5], [0.3, 1., 2.], [2., 0.1, 1.]]))[0].T
single_axis = [absorbed_section(3j * pi * axis * (axis @ x_hat)) for axis in triad]
axis_average = np.mean(single_axis)
assert abs(axis_average / limit - 1 / 3) < 1e-8

# radiation reaction: quadrature part of a dipole's own field close to the dipole
direction = np.array([[0.48, 0.60, 0.64]])
own_field = dipole_fields(x_hat, direction, 0.02)[0][0].imag
assert np.allclose(own_field, [1 / (6 * pi), 0, 0], atol=1e-4 / (6 * pi) * 3)

# ---------- time-domain oscillator: work done against the absorptive friction ----------
rate_rad = 0.1
strength = 6 * pi * rate_rad          # q^2/(eps0 m) that gives this radiative rate


def friction_section(rate_abs, omega0):
    def motion(t, s):
        force = strength * np.cos(t) - (rate_abs + rate_rad) * s[1]
        return [s[1], force - omega0**2 * s[0], rate_abs * s[1]**2 / strength]
    t1, t2 = 64 * 2 * pi, 74 * 2 * pi
    run = solve_ivp(motion, (0, t2), [0, 0, 0], method="DOP853",
                    t_eval=[t1, t2], rtol=1e-9, atol=1e-11)
    return (run.y[2, 1] - run.y[2, 0]) / (t2 - t1) / 0.5


oscillator_rows = []
for ratio, omega0 in ((0.5, 1.0), (1.0, 1.0), (2.0, 1.0), (1.0, 1.05)):
    rate_abs = ratio * rate_rad
    measured = friction_section(rate_abs, omega0)
    formula = 6 * pi * rate_abs * rate_rad / (
        (omega0**2 - 1)**2 + (rate_abs + rate_rad)**2)
    assert abs(measured / formula - 1) < 1e-5
    oscillator_rows.append((ratio, omega0, measured / limit))


# ---------- full-wave sphere: radial functions matched at the surface ----------
def multipole(order, x, eps, electric=True):
    m = np.sqrt(eps + 0j)
    z = m * x
    j, dj = spherical_jn(order, x), spherical_jn(order, x, derivative=True)
    y, dy = spherical_yn(order, x), spherical_yn(order, x, derivative=True)
    regular, d_regular = x * j, j + x * dj
    outgoing, d_outgoing = regular + 1j * x * y, d_regular + 1j * (y + x * dy)
    slope = 1 / z + spherical_jn(order, z, derivative=True) / spherical_jn(order, z)
    slope = slope / m if electric else slope * m
    return (d_regular - slope * regular) / (d_outgoing - slope * outgoing)


def channel_absorption(order, x, eps, electric=True):
    """Absorption of one multipole in units of 3 lambda^2/(8 pi)."""
    c = multipole(order, x, eps, electric)
    return (2 * order + 1) / 3 * 4 * (c.real - np.abs(c)**2)


eps_try = 3 + 0.5j
small = 0.01
alpha_wave = 6j * pi * multipole(1, small, eps_try)
alpha_static = 4 * pi * small**3 * (eps_try - 1) / (eps_try + 2)
assert abs(alpha_wave / alpha_static - 1) < 1e-3        # error is of order x^2
for kind in (True, False):
    for order in (1, 2):
        assert abs(channel_absorption(order, 0.8, 4.0, kind)) < 1e-12
# very weak absorber: every volume element absorbs from the undisturbed wave
weak = 1e-5
weak_sum = sum(channel_absorption(n, 1.0, 1 + 1j * weak, kind)
               for n in range(1, 8) for kind in (True, False)) * limit
assert abs(weak_sum / (weak * 4 * pi / 3) - 1) < 1e-3

# ---------- worked example: polar-crystal sphere, rough SiC-like parameters ----------
eps_inf, w_trans, w_long, damping = 6.7, 790.0, 970.0, 5.0    # last three in cm^-1


def permittivity(w, g=damping, shift=0.0):
    wt, wl = w_trans - shift, w_long - shift
    return eps_inf * (wl**2 - w**2 - 1j * g * w) / (wt**2 - w**2 - 1j * g * w)


def wavenumber(w):
    return 2 * pi * w * 1e-4                                 # k in 1/um


def section_limit(w):
    return 3 * (1e4 / w)**2 / (8 * pi)                       # um^2


def detuning_and_ratio(w, a, g=damping):
    eps, x = permittivity(w, g), wavenumber(w) * a
    u = 1.5 / x**3 * np.real((eps + 2) / (eps - 1))
    v = 4.5 * np.imag(eps) / (x**3 * np.abs(eps - 1)**2)
    return u, v


def point_fraction(w, a, g=damping):
    u, v = detuning_and_ratio(w, a, g)
    return 4 * v / (u**2 + (1 + v)**2)


def wave_fraction(w, a, g=damping, shift=0.0):
    return channel_absorption(1, wavenumber(w) * a, permittivity(w, g, shift))


w_match = brentq(lambda w: np.real((permittivity(w) + 2) / (permittivity(w) - 1)),
                 915, 945)
eps_match = permittivity(w_match)
x_match = (4.5 * eps_match.imag / abs(eps_match - 1)**2)**(1 / 3)
a_match = x_match / wavenumber(w_match)

# the fraction formula against energy balance with the radiation-corrected alpha
for w, a in ((w_match, a_match), (925.0, 0.5), (940.0, 1.0)):
    k, eps = wavenumber(w), permittivity(w)
    alpha0 = 4 * pi * a**3 * (eps - 1) / (eps + 2)
    alpha = 1 / (1 / alpha0 - 1j * k**3 / (6 * pi))
    balance = k * alpha.imag - k**4 * abs(alpha)**2 / (6 * pi)
    assert abs(balance / section_limit(w) - point_fraction(w, a)) < 1e-10
assert abs(point_fraction(w_match, a_match) - 1) < 1e-9

grid = np.arange(840.0, 965.0, 0.01)


def peak(curve):
    i = int(np.argmax(curve))
    return grid[i], curve[i]


def full_width(curve):
    above = grid[curve > curve.max() / 2]
    return above[-1] - above[0]


width_point = full_width(point_fraction(grid, a_match))
assert abs(width_point / (2 * damping) - 1) < 0.05   # background response changes it little

radius_rows = []
for a in (0.3, 0.5, a_match, 1.0):
    wave_curve = wave_fraction(grid, a)
    assert wave_curve.max() <= 1 + 1e-10
    wp, fp = peak(wave_curve)
    ratio = 1 / detuning_and_ratio(w_match, a)[1]
    radius_rows.append((a, ratio, point_fraction(w_match, a), fp, wp))

# finite-size shift of the resonance grows as radius squared
shifts = [peak(point_fraction(grid, a))[0] - peak(wave_fraction(grid, a))[0]
          for a in (0.2, 0.4)]
assert 3.4 < shifts[1] / shifts[0] < 4.6

# frequency and radius at which the full-wave dipole channel is exactly matched
w_start = peak(wave_fraction(grid, a_match))[0]


def mismatch(s):
    w, a = s[0] * w_start, s[1] * a_match
    c = multipole(1, wavenumber(w) * a, permittivity(w))
    return [c.real - 0.5, c.imag]


scaled = fsolve(mismatch, [1.0, 1.0], xtol=1e-12)
w_full, a_full = scaled[0] * w_start, scaled[1] * a_match
assert max(np.abs(mismatch(scaled))) < 1e-8
assert abs(wave_fraction(w_full, a_full) - 1) < 1e-8

x_full, eps_full = wavenumber(w_full) * a_full, permittivity(w_full)
all_channels = sum(channel_absorption(n, x_full, eps_full, kind)
                   for n in range(1, 6) for kind in (True, False))
magnetic_part = channel_absorption(1, x_full, eps_full, False)
quad_part = channel_absorption(2, x_full, eps_full)
quad_w, quad_peak = peak(channel_absorption(2, wavenumber(grid) * a_full,
                                            permittivity(grid)))
hot_w, hot_peak = peak(wave_fraction(grid, a_full, 2 * damping))
lattice_shift = 5.0
shifted = wave_fraction(w_full, a_full, damping, lattice_shift)
photon_meV = constants.h * constants.c * w_match * 100 / constants.e * 1e3

# ---------- printed numbers ----------
print("GENERAL RESULT (from closed-surface energy flux)")
print(f"largest absorption / lambda^2: {best_section / (2 * pi)**2:.6f}")
print(f"3/(8 pi): {3 / (8 * pi):.6f}")
print(f"best k^3 alpha: {best_alpha.real:.4f} + {best_alpha.imag:.4f} i")
print(f"scattering/absorption at match: {matched_scattering / best_section:.4f}")
print(f"lossless resonance, scattering/limit: {lossless_scattering / limit:.4f}")
print(f"single-axis dipole, orientation mean/limit: {axis_average / limit:.4f}")
print("OSCILLATOR IN TIME: abs/rad damping, omega0/omega, fraction of limit")
for ratio, omega0, fraction in oscillator_rows:
    print(f"  {ratio:.1f}  {omega0:.2f}  {fraction:.4f}")
print("SPHERE, POINT-DIPOLE MODEL (rough SiC-like inputs)")
print(f"eps_inf: {eps_inf:.1f}")
print(f"transverse, longitudinal frequency: {w_trans:.0f}, {w_long:.0f} cm^-1")
print(f"lattice damping: {damping:.1f} cm^-1")
print(f"matching frequency: {w_match:.2f} cm^-1")
print(f"wavelength: {1e4 / w_match:.3f} um; photon energy: {photon_meV:.1f} meV")
print(f"permittivity there: {eps_match.real:.3f} + {eps_match.imag:.4f} i")
print(f"matching k*a: {x_match:.4f}; radius: {a_match:.4f} um")
print(f"limit 3 lambda^2/(8 pi): {section_limit(w_match):.2f} um^2")
print(f"  the same: {section_limit(w_match) * 1e-8:.3e} cm^2")
print(f"geometric area pi a^2: {pi * a_match**2:.3f} um^2")
print(f"limit / geometric area: {section_limit(w_match) / (pi * a_match**2):.2f}")
print(f"span of grid points above half maximum: {width_point:.2f} cm^-1")
print("RADIUS um, rad/abs damping, point fraction, full-wave peak, at cm^-1")
for a, ratio, fraction, fp, wp in radius_rows:
    print(f"  {a:.3f}  {ratio:.3f}  {fraction:.3f}  {fp:.3f}  {wp:.1f}")
print("NEGLECTED EFFECTS (full-wave sphere)")
print(f"size shift from same-radius point-model peak, on grid, a = 0.2 and 0.4 um: {shifts[0]:.2f}, {shifts[1]:.2f} cm^-1")
print(f"point-model radius at point-model frequency, fraction: "
      f"{wave_fraction(w_match, a_match):.3f}")
print(f"full-wave matching frequency: {w_full:.2f} cm^-1")
print(f"full-wave wavelength: {1e4 / w_full:.3f} um")
print(f"full-wave matching radius: {a_full:.4f} um; k*a: {x_full:.4f}")
print(f"limit at that wavelength: {section_limit(w_full):.2f} um^2")
print(f"all multipoles there / dipole limit: {all_channels:.4f}")
print(f"  magnetic dipole part: {magnetic_part:.5f}")
print(f"  electric quadrupole part: {quad_part:.5f}")
print(f"quadrupole own peak / dipole limit: {quad_peak:.3f} at {quad_w:.1f} cm^-1")
print(f"damping doubled, peak fraction: {hot_peak:.3f} at {hot_w:.1f} cm^-1")
print(f"lattice lowered {lattice_shift:.0f} cm^-1, fixed light, fraction: {shifted:.3f}")
print("success")
```

Running it gives:

```
GENERAL RESULT (from closed-surface energy flux)
largest absorption / lambda^2: 0.119366
3/(8 pi): 0.119366
best k^3 alpha: -0.0000 + 9.4248 i
scattering/absorption at match: 1.0000
lossless resonance, scattering/limit: 4.0000
single-axis dipole, orientation mean/limit: 0.3333
OSCILLATOR IN TIME: abs/rad damping, omega0/omega, fraction of limit
  0.5  1.00  0.8889
  1.0  1.00  1.0000
  2.0  1.00  0.8889
  1.0  1.05  0.7920
SPHERE, POINT-DIPOLE MODEL (rough SiC-like inputs)
eps_inf: 6.7
transverse, longitudinal frequency: 790, 970 cm^-1
lattice damping: 5.0 cm^-1
matching frequency: 931.79 cm^-1
wavelength: 10.732 um; photon energy: 115.5 meV
permittivity there: -1.991 + 0.1658 i
matching k*a: 0.4365; radius: 0.7456 um
limit 3 lambda^2/(8 pi): 13.75 um^2
  the same: 1.375e-07 cm^2
geometric area pi a^2: 1.746 um^2
limit / geometric area: 7.87
span of grid points above half maximum: 9.99 cm^-1
RADIUS um, rad/abs damping, point fraction, full-wave peak, at cm^-1
  0.300  0.065  0.230  0.235  930.6
  0.500  0.302  0.712  0.737  928.6
  0.746  1.000  1.000  0.995  924.9
  1.000  2.413  0.829  0.749  920.1
NEGLECTED EFFECTS (full-wave sphere)
size shift from same-radius point-model peak, on grid, a = 0.2 and 0.4 um: 0.49, 1.98 cm^-1
point-model radius at point-model frequency, fraction: 0.377
full-wave matching frequency: 925.47 cm^-1
full-wave wavelength: 10.805 um
full-wave matching radius: 0.7149 um; k*a: 0.4157
limit at that wavelength: 13.94 um^2
all multipoles there / dipole limit: 1.0018
  magnetic dipole part: 0.00017
  electric quadrupole part: 0.00166
quadrupole own peak / dipole limit: 0.050 at 938.5 cm^-1
damping doubled, peak fraction: 0.889 at 925.5 cm^-1
lattice lowered 5 cm^-1, fixed light, fraction: 0.502
success
```
